**Fowler's photoemission integral: threshold value, quadratic growth and neglected effects**

The program tests $S=(kT)^2f(\mu)$ with $f(\mu)=-\mathrm{Li}_2(-e^\mu)$ and $\mu=\Delta/kT$, where $\Delta$ is the photon energy minus the barrier height. It asserts that direct quadrature agrees with this closed form, with $\pi^2(kT)^2/12$ at threshold, and with the bound on the remainder above it. A separate count of arriving electrons, made with a lateral momentum grid, is asserted to give the same flux, its fourfold rise from 300 K to 600 K at threshold, and its growth well above threshold. Further assertions cover the local exponent, the Fowler-plot intercept, the image-force barrier, the transmission of an inverted parabola found from the Schrödinger equation, and the factor due to the dielectric mass. For a 4 eV barrier at 300 K, the output shows a yield of $2.2\times10^{-5}$ per arriving electron at threshold and $5.1\times10^{-3}$ at 0.5 eV excess. The pure quadratic law is within 1% above an excess of 0.47 eV. At 0.5 MV/cm, replacing the sharp cut by the transmission of a parabolic barrier top raises the threshold value by 30%; this does not establish a rise for the full image-force barrier joined to the metal. With isotropic excitation the yield per excited electron is six to seven times smaller than the Fowler yield per arriving electron.

## Check in Python

```python
# Result under test: Fowler's photoemission integral
#   S = int_{EF-excess}^inf kT ln(1+exp((EF-W)/kT)) dW = (kT)^2 f(mu),
#   f(mu) = -Li2(-exp(mu)),  mu = excess/kT,  excess = photon energy - barrier.
# At threshold S = pi^2 (kT)^2/12; well above it S -> excess^2/2 + pi^2 (kT)^2/6.
# W: normal energy before absorption, EF: Fermi energy above band bottom.
# Yield Y = S / (same integral from W = 0): number able to
# escape after absorption, per electron arriving at the interface. The arriving
# electrons include those too deep to be excited into an empty state.
# Internal units: eV, nm, s; a field of 1 MV/cm is 0.1 V/nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, spence

PI = np.pi
KB = const.k / const.e                                   # eV/K
HBAR = const.hbar / const.e                              # eV s
C2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18    # hbar^2/2m, eV nm^2
COUL = const.e / (4 * PI * const.epsilon_0) * 1e9        # e^2/(4 pi eps0), eV nm

# Rough round parameters: copper on a carbon-doped-oxide low-k film
EF, PHI, TEMP = 7.0, 4.0, 300.0
FIELD_MV_CM, EPS_OPT, MASS_RATIO, ATTENUATION = 0.5, 2.0, 0.5, 3.0
FIELD = 0.1 * FIELD_MV_CM
kT = KB * TEMP


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def fowler(mu):
    """Closed form; the dilogarithm is evaluated only at -exp(-|mu|)."""
    tail = -spence(1 + np.exp(-abs(mu)))
    return tail if mu <= 0 else PI**2 / 6 + mu**2 / 2 - tail


def integral(excess, kt, weight=lambda w: 1.0):
    """Fowler integral by direct quadrature, in eV^2."""
    def g(w):
        return weight(w) * kt * np.logaddexp(0, (EF - w) / kt)
    low, high = EF - excess, EF + 40 * kt
    cuts = sorted({low, high} | {c for c in (EF - 10 * kt, EF, EF + 10 * kt)
                                 if low < c < high})
    return sum(quad(g, a, b, epsabs=1e-14, epsrel=1e-11, limit=200)[0]
               for a, b in zip(cuts[:-1], cuts[1:]))


def counted_flux(excess, kt, dk=0.05):
    """Flux 1/(nm^2 s) able to escape, from a lateral momentum-grid sum."""
    x, wt = np.polynomial.legendre.leggauss(160)
    k0, k1 = np.sqrt((EF - excess) / C2), np.sqrt((EF + 40 * kt) / C2)
    kz, wz = (k0 + k1) / 2 + (k1 - k0) / 2 * x, (k1 - k0) / 2 * wt
    n = int(np.sqrt((excess + 40 * kt) / C2) / dk) + 1
    k = np.arange(-n, n + 1) * dk
    lateral = C2 * (k[:, None]**2 + k[None, :]**2)
    total = 0.0
    for q, w in zip(kz, wz):
        occupied = expit((EF - C2 * q * q - lateral) / kt).sum()
        total += w * (2 * C2 * q / HBAR) * occupied
    return 2 * total * dk**2 / (2 * PI)**3


# --- closed form against quadrature, and the threshold constant
for mu in (-6.0, -1.0, 0.0, 0.7, 3.0, 12.0, 40.0):
    assert close(integral(mu * kT, kT), kT**2 * fowler(mu), 1e-7)
assert close(integral(0.0, kT), PI**2 * kT**2 / 12, 1e-8)
for mu in (0.5, 2.0, 5.0):
    remainder = PI**2 / 6 + mu**2 / 2 - integral(mu * kT, kT) / kT**2
    assert 0 < remainder < np.exp(-mu)

# --- three-dimensional count of arriving electrons
prefactor = 1 / (4 * PI**2 * C2 * HBAR)                  # m/(2 pi^2 hbar^3)
count_0 = counted_flux(0.0, kT)
count_hot = counted_flux(0.0, 2 * kT)
count_half, count_one = counted_flux(0.5, kT), counted_flux(1.0, kT)
flux_0 = prefactor * PI**2 * kT**2 / 12
assert close(count_0, flux_0, 1e-5)
assert close(count_hot / count_0, 4.0, 1e-5)
for c, ex in ((count_half, 0.5), (count_one, 1.0)):
    assert close(c, prefactor * (ex**2 / 2 + PI**2 * kT**2 / 6), 1e-5)

# --- local exponent and Fowler-plot intercept from finite differences
def exponent(ex):
    mu = ex / kT
    return mu * np.logaddexp(0, mu) / fowler(mu)


for ex in (0.05, 0.2, 0.5):
    h = 1e-3
    slope = np.log(integral(ex * (1 + h), kT) / integral(ex * (1 - h), kT))
    slope /= np.log((1 + h) / (1 - h))
    assert close(slope, exponent(ex), 1e-4)
ex, h = 0.5, 1e-3
root = np.sqrt(integral(ex, kT))
root_slope = (np.sqrt(integral(ex + h, kT)) - np.sqrt(integral(ex - h, kT))) / (2 * h)
intercept = ex - root / root_slope
assert close(intercept, -PI**2 * kT**2 / (3 * ex), 1e-2)
mu_1pc = brentq(lambda m: fowler(m) / (m * m / 2) - 1.01, 5, 50)
assert close(mu_1pc, PI * np.sqrt(100 / 3), 1e-4)

# --- image-force barrier: top position, lowering, curvature
A = COUL / (4 * EPS_OPT)
x_top, lowering = np.sqrt(A / FIELD), 2 * np.sqrt(A * FIELD)


def barrier(x):
    return -A / x - FIELD * x


found = minimize_scalar(lambda x: -barrier(x), bounds=(0.2, 10), method="bounded",
                        options={"xatol": 1e-8})
assert close(found.x, x_top, 1e-4) and close(found.fun, lowering, 1e-8)
curvature = 2 * A / x_top**3
d = 1e-3
numeric = -(barrier(x_top + d) - 2 * barrier(x_top) + barrier(x_top - d)) / d**2
assert close(numeric, curvature, 1e-4)
hbar_omega = np.sqrt(2 * C2 / MASS_RATIO * curvature)
w_tun = hbar_omega / (2 * PI)


# --- parabolic-top transmission from the Schroedinger equation
def transmission(e, length=15.0):
    """Inverted parabola; e is energy from the top in units of hbar omega."""
    k = np.sqrt(2 * e + length**2)
    dlog = length / (2 * k * k)                          # k'/(2k) at +length
    psi = 1 / np.sqrt(k) + 0j
    sol = solve_ivp(lambda x, y: [y[1], -(2 * e + x * x) * y[0]],
                    (length, -length), [psi, (1j * k - dlog) * psi],
                    method="DOP853", rtol=1e-9, atol=1e-11)
    p, dp = sol.y[:, -1]
    incoming = (dp + (1j * k - dlog) * p) / (2j * k)     # k'/(2k) changes sign
    return 1 / (abs(incoming)**2 * k)


for e in (-0.3, 0.0, 0.3):
    assert close(transmission(e), 1 / (1 + np.exp(-2 * PI * e)), 2e-3)


def tunnelled(kt):
    """Threshold integral with the parabolic transmission included."""
    def g(e):
        return expit(e / w_tun) * kt * np.logaddexp(0, -e / kt)
    return sum(quad(g, a, b, epsabs=1e-14, epsrel=1e-10, limit=200)[0]
               for a, b in ((-50 * w_tun, 0), (0, 40 * kt)))


for t in (20.0, 100.0, 300.0):
    assert close(tunnelled(KB * t), PI**2 / 12 * ((KB * t)**2 + w_tun**2), 1e-6)
tunnel_gain = tunnelled(kT) / integral(0.0, kT)

# tunnelling exponent of the image barrier, kT below its top, against parabola
depth = lowering + kT
disc = np.sqrt(depth**2 - 4 * A * FIELD)
x1, x2 = (depth - disc) / (2 * FIELD), (depth + disc) / (2 * FIELD)
action = 2 * quad(lambda x: np.sqrt(max(0.0, (depth + barrier(x)) * MASS_RATIO / C2)),
                  x1, x2, limit=200)[0]
action_ratio = action / (kT / w_tun)
assert abs(action_ratio - 1) < 0.05

# --- lateral momentum conserved with a lighter mass in the dielectric
def mass_integral(excess):
    x, wt = np.polynomial.legendre.leggauss(200)
    a = 1 / MASS_RATIO - 1
    top = (excess + 40 * kT) / (1 + a)
    total = 0.0
    for e_par, w in zip(top * (x + 1) / 2, top * wt / 2):
        low, high = EF - excess + a * e_par, EF + 40 * kT - e_par
        energy = (low + high) / 2 + (high - low) / 2 * x
        total += w * (high - low) / 2 * np.dot(wt, expit((EF - energy - e_par) / kT))
    return total


mass_factor = mass_integral(0.3) / integral(0.3, kT)
assert close(mass_factor, MASS_RATIO, 1e-5)
assert close(mass_integral(0.0) / integral(0.0, kT), MASS_RATIO, 1e-5)

# --- density weighting instead of flux weighting
density = [integral(e, kT, lambda w: np.sqrt(EF / w)) / integral(e, kT)
           for e in (0.0, 0.5)]


# --- isotropic excitation: random direction after absorption, escape cone
def isotropic_yield(excess):
    hv, top = PHI + excess, EF + PHI

    def piecewise(g, cuts):
        return sum(quad(g, a, b, epsabs=1e-14, epsrel=1e-9, limit=200)[0]
                   for a, b in zip(cuts[:-1], cuts[1:]) if b > a)
    escaped = piecewise(lambda e: np.sqrt(e) * expit((EF - e) / kT)
                        * 0.5 * (1 - np.sqrt(top / (e + hv))),
                        [EF - excess, EF, EF + 10 * kT, EF + 40 * kT])
    excited = piecewise(lambda e: np.sqrt(e) * expit((EF - e) / kT)
                        * expit((e + hv - EF) / kT),
                        [0, EF - hv, EF - hv + 0.5, EF - 0.5, EF, EF + 40 * kT])
    return escaped / excited


total = integral(EF, kT)
iso = [isotropic_yield(e) for e in (0.0, 0.5)]
plain = [integral(e, kT) / total for e in (0.0, 0.5)]
iso_shape = (iso[1] / iso[0]) / (plain[1] / plain[0])

# --- dark emission: field emission exponent (triangle) and thermal factor
flat = PHI + lowering
field_exp = 4 * np.sqrt(MASS_RATIO / C2) * flat**1.5 / (3 * FIELD)
check = 2 * quad(lambda x: np.sqrt(max(0.0, flat - FIELD * x) * MASS_RATIO / C2),
                 0, flat / FIELD)[0]
assert close(check, field_exp, 1e-5)

print(f"Fermi energy {EF:.1f} eV, barrier top {PHI:.1f} eV")
print(f"temperature {TEMP:.0f} K, kT = {kT:.5f} eV")
print(f"field {FIELD_MV_CM:.1f} MV/cm, optical permittivity {EPS_OPT:.1f}")
print(f"dielectric mass / free mass = {MASS_RATIO:.1f}")
print(f"f(0) by quadrature = {integral(0.0, kT) / kT**2:.6f}")
print(f"pi^2/12 = {PI**2 / 12:.6f}")
print(f"threshold flux, counted = {count_0:.5e} 1/(nm^2 s)")
print(f"threshold flux, formula = {flux_0:.5e} 1/(nm^2 s)")
print(f"counted flux ratio 600 K / 300 K = {count_hot / count_0:.5f}")
print(f"counted flux ratio 1.0 eV / 0.5 eV = {count_one / count_half:.4f}")
print(f"normalizing integral S_tot = {total:.4f} eV^2")
print("excess eV | mu | S eV^2 | excess^2/2 eV^2 | exponent | Y")
for ex in (0.0, 0.05, 0.1, 0.2, 0.5, 1.0):
    s = integral(ex, kT)
    print(f"{ex:.2f} | {ex / kT:.2f} | {s:.4e} | {ex**2 / 2:.4e} | "
          f"{exponent(ex):.3f} | {s / total:.3e}")
print(f"S at 0.1 eV below threshold = {integral(-0.1, kT):.3e} eV^2")
print("T K | S at threshold eV^2 | S at 0.5 eV excess eV^2")
for t in (200, 300, 400, 600):
    print(f"{t} | {integral(0.0, KB * t):.4e} | {integral(0.5, KB * t):.5f}")
print(f"pure quadratic within 1% above mu = {mu_1pc:.2f}")
print(f"  that is, above an excess of {mu_1pc * kT:.3f} eV")
print(f"Fowler-plot intercept error, tangent at 0.5 eV = {intercept:.5f} eV")
print("Neglected or hidden effects:")
print(f"image-force lowering = {lowering:.4f} eV")
print(f"barrier top at {x_top:.3f} nm from the metal")
print(f"flat-band barrier = {flat:.4f} eV")
print(f"threshold S / S with lowering forgotten = "
      f"{fowler(0.0) / fowler(-lowering / kT):.0f}")
print(f"tunnelling width w = {w_tun:.5f} eV")
print(f"threshold S, parabolic-top transmission / sharp cut = {tunnel_gain:.3f}")
print(f"temperature where kT = w: {w_tun / KB:.0f} K")
print(f"image / parabola exponent, kT below top = {action_ratio:.3f}")
print(f"factor on S from dielectric mass = {mass_factor:.4f}")
print(f"threshold S gain if barrier drops 0.010 eV = "
      f"{fowler(0.01 / kT) / fowler(0.0):.3f}")
print(f"density/flux weighting at 0 eV = {density[0]:.4f}")
print(f"density/flux weighting at 0.5 eV = {density[1]:.4f}")
print(f"isotropic-excitation Y at 0 eV = {iso[0]:.3e}")
print(f"isotropic-excitation Y at 0.5 eV = {iso[1]:.3e}")
print(f"isotropic/Fowler growth from 0 to 0.5 eV = {iso_shape:.3f}")
print(f"assumed attenuation length = {ATTENUATION:.1f} nm")
print(f"survival to barrier top = {np.exp(-x_top / ATTENUATION):.3f}")
print(f"dark thermal factor exp(-PHI/kT) = 10^-{PHI / kT / np.log(10):.1f}")
print(f"dark field-emission factor = 10^-{field_exp / np.log(10):.0f}")
print("OK")
```

Output:

```
Fermi energy 7.0 eV, barrier top 4.0 eV
temperature 300 K, kT = 0.02585 eV
field 0.5 MV/cm, optical permittivity 2.0
dielectric mass / free mass = 0.5
f(0) by quadrature = 0.822467
pi^2/12 = 0.822467
threshold flux, counted = 5.55211e+11 1/(nm^2 s)
threshold flux, formula = 5.55211e+11 1/(nm^2 s)
counted flux ratio 600 K / 300 K = 4.00000
counted flux ratio 1.0 eV / 0.5 eV = 3.9738
normalizing integral S_tot = 24.5011 eV^2
excess eV | mu | S eV^2 | excess^2/2 eV^2 | exponent | Y
0.00 | 0.00 | 5.4968e-04 | 0.0000e+00 | 0.000 | 2.243e-05
0.05 | 1.93 | 2.2560e-03 | 1.2500e-03 | 1.186 | 9.208e-05
0.10 | 3.87 | 6.0855e-03 | 5.0000e-03 | 1.652 | 2.484e-04
0.20 | 7.74 | 2.1099e-02 | 2.0000e-02 | 1.896 | 8.611e-04
0.50 | 19.34 | 1.2610e-01 | 1.2500e-01 | 1.983 | 5.147e-03
1.00 | 38.68 | 5.0110e-01 | 5.0000e-01 | 1.996 | 2.045e-02
S at 0.1 eV below threshold = 1.389e-05 eV^2
T K | S at threshold eV^2 | S at 0.5 eV excess eV^2
200 | 2.4430e-04 | 0.12549
300 | 5.4968e-04 | 0.12610
400 | 9.7720e-04 | 0.12695
600 | 2.1987e-03 | 0.12940
pure quadratic within 1% above mu = 18.14
  that is, above an excess of 0.469 eV
Fowler-plot intercept error, tangent at 0.5 eV = -0.00440 eV
Neglected or hidden effects:
image-force lowering = 0.1897 eV
barrier top at 1.897 nm from the metal
flat-band barrier = 4.1897 eV
threshold S / S with lowering forgotten = 1266
tunnelling width w = 0.01426 eV
threshold S, parabolic-top transmission / sharp cut = 1.304
temperature where kT = w: 166 K
image / parabola exponent, kT below top = 1.025
factor on S from dielectric mass = 0.5000
threshold S gain if barrier drops 0.010 eV = 1.374
density/flux weighting at 0 eV = 0.9980
density/flux weighting at 0.5 eV = 1.0246
isotropic-excitation Y at 0 eV = 3.722e-06
isotropic-excitation Y at 0.5 eV = 7.543e-04
isotropic/Fowler growth from 0 to 0.5 eV = 0.884
assumed attenuation length = 3.0 nm
survival to barrier top = 0.531
dark thermal factor exp(-PHI/kT) = 10^-67.2
dark field-emission factor = 10^-360
OK
```
